## Appendix: LO-phonon scattering and energy loss of an electron injected into a polar gate oxide

### Problem

An electron is injected over a barrier into the conduction band of a model gate oxide. The model takes HfO$_2$ as its setting: a high static permittivity and a soft longitudinal optical (LO) mode. All its material parameters are assumed, so the results belong to the model and not to measured HfO$_2$.

| Quantity | Symbol | Value | Status |
|---|---|---|---|
| Static relative permittivity | $\varepsilon_s$ | 22 | assumed |
| High-frequency relative permittivity | $\varepsilon_\infty$ | 5 | assumed |
| LO phonon energy | $\hbar\omega$ | 40 meV | assumed |
| Band mass | $m/m_e$ | 0.15 | assumed |
| Temperature | $T$ | 300 K | given |
| Kinetic energy after injection | $E$ | 1 eV | given |
| Film thickness | $d$ | 10 nm | given |
| Field in part (d) | $F$ | 0.1 V/nm | given |

(a) Derive the total rate $1/\tau$ at which the electron absorbs or emits LO phonons.

(b) Evaluate the rate and the mean free path. Find the probability that the electron crosses the film along its normal, without a field, and meets no phonon event.

(c) Derive and evaluate the mean energy loss per path length, both without thermal phonons and at the given temperature.

(d) Find the largest loss per path length that the mode can cause without thermal phonons. Decide whether LO scattering can balance the energy gain of an electron that moves along the force of the field $F$.

**Conventions and premises.** SI units are used, and $e>0$ is the elementary charge. The band is parabolic and isotropic, with $E=\hbar^2k^2/2m$ measured from its edge and $v=\hbar k/m$. One dispersionless LO mode accounts for the whole difference between $\varepsilon_s$ and $\varepsilon_\infty$. The phonons are those of a bulk crystal in thermal equilibrium, and free carriers do not screen the coupling. Scattering is treated by Fermi's golden rule, other scattering processes are left out, and the long-wave coupling is used for all wave vectors that occur. The abbreviations are

$$x=\frac{E}{\hbar\omega},\qquad \Delta=\frac{1}{\varepsilon_\infty}-\frac{1}{\varepsilon_s},\qquad N=\frac{1}{e^{\hbar\omega/k_BT}-1}.$$

### Solution

#### (a) Scattering rate

**Strength of the coupling.** In a crystal of volume $V$, electrons at positions $\mathbf r_j$ couple to the mode through

$$H=\sum_{\mathbf q}\left[\hbar\omega\,a_{\mathbf q}^\dagger a_{\mathbf q}+M_q\left(\rho_{\mathbf q}a_{\mathbf q}+\rho_{\mathbf q}^*a_{\mathbf q}^\dagger\right)\right],\qquad \rho_{\mathbf q}=\sum_j e^{i\mathbf q\cdot\mathbf r_j},$$

with $M_q$ real and the zero-point energy omitted. The strength $M_q$ follows from the force between two electrons at rest. For fixed positions, completing the square shows that the lattice lowers the energy by

$$\sum_{\mathbf q}\frac{M_q^2|\rho_{\mathbf q}|^2}{\hbar\omega}.$$

For two electrons separated by $\mathbf r$, the part that depends on $\mathbf r$ is an interaction energy

$$U_{\rm lat}(\mathbf r)=-\sum_{\mathbf q}\frac{2M_q^2}{\hbar\omega}\cos(\mathbf q\cdot\mathbf r).$$

With the lattice frozen, the Coulomb interaction has the Fourier coefficient $e^2/(\varepsilon_0\varepsilon_\infty Vq^2)$. With the lattice relaxed, $\varepsilon_s$ replaces $\varepsilon_\infty$. The lattice term must supply the difference:

$$-\frac{2M_q^2}{\hbar\omega}=\frac{e^2}{\varepsilon_0Vq^2}\left(\frac1{\varepsilon_s}-\frac1{\varepsilon_\infty}\right)
\quad\Rightarrow\quad
M_q^2=\frac{e^2\hbar\omega\,\Delta}{2\varepsilon_0Vq^2}.$$

**Golden rule.** Phonon emission takes $\mathbf k$ to $\mathbf k-\mathbf q$ and carries the factor $N+1$. Its rate is

$$W_e=\frac{2\pi}{\hbar}(N+1)\frac{V}{(2\pi)^3}\int d^3q\;M_q^2\;
\delta\!\left(\frac{\hbar^2q^2}{2m}-\hbar vq\mu+\hbar\omega\right),$$

where $\mu$ is the cosine of the angle between $\mathbf k$ and $\mathbf q$. The integral over $\mu$ gives $1/(\hbar vq)$ if the zero of the argument lies in $-1\le\mu\le1$, and zero otherwise. With $d^3q=2\pi q^2\,dq\,d\mu$, the factor $q^2$ cancels the $1/q^2$ of the coupling, so that

$$W_e=\frac{e^2\omega\Delta}{4\pi\varepsilon_0\hbar v}(N+1)\int_{q_-}^{q_+}\frac{dq}{q}.$$

The limits follow from $\mu=1$. They are $q_\pm=k\left(1\pm\sqrt{1-1/x}\right)$ and require $x\ge1$. Hence

$$\ln\frac{q_+}{q_-}=2\,\mathrm{artanh}\sqrt{1-\frac1x}=2\,\mathrm{asinh}\sqrt{x-1}.$$

Absorption takes $\mathbf k$ to $\mathbf k+\mathbf q$ and carries the factor $N$. Its limits are $k\left(\sqrt{1+1/x}\pm1\right)$, and the logarithm of their ratio is $2\,\mathrm{asinh}\sqrt{x}$. The sum of both rates is

$$\boxed{\frac1\tau=\frac{e^2\omega\Delta}{2\pi\varepsilon_0\hbar v}\left[N\,\mathrm{asinh}\sqrt{\frac{E}{\hbar\omega}}+(N+1)\,\mathrm{asinh}\sqrt{\frac{E}{\hbar\omega}-1}\,\right]}$$

For $E<\hbar\omega$ the emission term is absent. The quantity $1/\tau$ counts events. It is not a momentum relaxation rate, because no weight for the scattering angle enters.

#### (b) Rate and mean free path

The quantities that enter are

- $\Delta=$ 0.155
- $\omega=\hbar\omega/\hbar=$ 6.08 × 10¹³ s$^{-1}$
- $N=$ 0.270
- $x=$ 25.0
- $v=\sqrt{2E/m}=$ 1.53 × 10⁶ m/s
- $\hbar v=$ 1.01 eV nm
- $e^2/(4\pi\varepsilon_0)=$ 1.44 eV nm

In the prefactor the two energy-length products cancel and leave the unit of $\omega$:

$$\Gamma=\frac{e^2\omega\Delta}{2\pi\varepsilon_0\hbar v}=2\omega\Delta\,\frac{e^2/(4\pi\varepsilon_0)}{\hbar v}.$$

Its value is $\Gamma=$ 2.68 × 10¹³ s$^{-1}$. The inverse hyperbolic functions are $\mathrm{asinh}\sqrt{x}=$ 2.31 and $\mathrm{asinh}\sqrt{x-1}=$ 2.29. The rates are therefore

- absorption: $W_a=\Gamma N\,\mathrm{asinh}\sqrt{x}=$ 1.68 × 10¹³ s$^{-1}$
- emission: $W_e=\Gamma(N+1)\,\mathrm{asinh}\sqrt{x-1}=$ 7.81 × 10¹³ s$^{-1}$
- total: $1/\tau=$ 9.49 × 10¹³ s$^{-1}$

The mean free path between phonon events is

$$\lambda=v\tau,$$

which gives $\lambda=$ 16.1 nm. This is longer than the film is thick. Without a field the electron keeps its energy until the first event, so the rate stays constant up to that event. The probability of crossing the film without an event is

$$P_0=e^{-d/\lambda},$$

with the value $P_0=$ 0.538.

The corresponding lifetime width is $\hbar/\tau=$ 62.5 meV. It is smaller than $E$ but larger than $\hbar\omega$. Sharp energy conservation in each event is thus a premise of this calculation, which the numbers themselves do not secure.

#### (c) Energy loss per path length

Each emission removes $\hbar\omega$ from the electron and each absorption adds $\hbar\omega$. The mean net loss per path length is

$$S=\frac{\hbar\omega}{v}\,(W_e-W_a).$$

The rates contain $1/v$, so $S$ contains $1/v^2=m/2E$. For $E\ge\hbar\omega$ this gives

$$S=eF_0\,\frac{\hbar\omega}{E}\left[(N+1)\,\mathrm{asinh}\sqrt{x-1}-N\,\mathrm{asinh}\sqrt{x}\right],\qquad
F_0=\frac{me\omega\Delta}{4\pi\varepsilon_0\hbar}.$$

Without thermal phonons, $N=0$ and

$$\boxed{S_0=eF_0\,\frac{\hbar\omega}{E}\,\mathrm{asinh}\sqrt{\frac{E}{\hbar\omega}-1}}$$

The unit of $eF_0$ follows from writing it as

$$eF_0=\frac{e^2}{4\pi\varepsilon_0}\,\Delta\,\frac{m\omega}{\hbar}.$$

The first factor is in eV nm, and $m\omega/\hbar=$ 0.0787 nm$^{-2}$. The product is an energy per length, $eF_0=$ 17.5 meV/nm, which corresponds to $F_0=$ 0.0175 V/nm.

At the injection energy the losses are

- without thermal phonons: $S_0=$ 1.607 meV/nm
- at 300 K: $S=$ 1.603 meV/nm

The two differ by less than one percent, although absorption makes up 17.7 percent of all events at 300 K. The reason is visible in

$$S=eF_0\,\frac{\hbar\omega}{E}\left[\mathrm{asinh}\sqrt{x-1}-N\left(\mathrm{asinh}\sqrt{x}-\mathrm{asinh}\sqrt{x-1}\right)\right].$$

Thermal phonons add to both emission and absorption. The net loss contains the small difference of the two functions, while the event rate contains their sum.

#### (d) Largest loss and the effect of the field

Set $x=\cosh^2u$ with $u\ge0$, so that $\mathrm{asinh}\sqrt{x-1}=u$. Then

$$\frac{S_0}{eF_0}=\frac{u}{\cosh^2u},\qquad
\frac{d}{du}\,\frac{u}{\cosh^2u}=\frac{1-2u\tanh u}{\cosh^2u}.$$

Since $u\tanh u$ rises steadily from zero without bound, the derivative changes sign once, from positive to negative. The maximum lies at

$$u_*\tanh u_*=\frac12.$$

The root is $u_*=$ 0.772. The loss therefore peaks at $E_*=\hbar\omega\cosh^2u_*=$ 1.72 $\hbar\omega$, which is 68.9 meV. The field whose force equals the peak loss is

$$F_{\max}=F_0\,\frac{u_*}{\cosh^2u_*},$$

or 0.448 $F_0$, with the value 0.00785 V/nm.

An electron moving along the force gains $eF$ per path length, so its mean energy changes by $eF-S$ per path length. The value $eF_{\max}$ bounds $S$ at any temperature, for two reasons:

1. For $E\ge\hbar\omega$, the last form of $S$ in part (c) gives $S\le S_0$, because $\mathrm{asinh}\sqrt{x}>\mathrm{asinh}\sqrt{x-1}$.
2. For $E<\hbar\omega$, emission is absent and $S\le0$.

The given field of 0.1 V/nm exceeds $F_{\max}$ by a factor of 12.7. LO scattering thus cannot balance the gain at any energy in this model. At the injection energy and 300 K, the mean net gain along the force is $eF-S=$ 98.4 meV/nm.

The softness of the mode enters through $F_0\propto\omega$. At fixed mass and permittivities, $F_{\max}$ is proportional to the phonon energy, so halving $\hbar\omega$ halves the largest field that LO emission can balance.